# A failing check and its repair

Subject: Optical mass of degenerate carriers in a narrow-gap telluride.

```python
"""Optical mass of degenerate carriers in a two-band Kane valley.

Result under test: if E(1+E/Eg) = hbar^2 k^2/(2m), the collisionless
intraband response at T=0 has the mass m_opt = m(1+2 E_F/Eg).
E: carrier energy from the band edge, Eg: gap, m: band-edge mass,
E_F: Fermi energy, k_F: Fermi wave number, n: carrier density.
Internal units: eV, nm, free-electron mass m_e.
The carriers are holes; their energy is counted into the valence band.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

H0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m_e), eV nm^2
COUL = sc.e / sc.epsilon_0 * 1e9                 # e^2/epsilon_0, eV nm
KB = sc.k / sc.e                                # eV/K

# Rough round parameters in the regime of p-type crystalline GeTe
gap, mass, valleys = 0.6, 0.15, 4
density = 0.2                                   # nm^-3 = 2e20 cm^-3
eps_background, mobility = 35.0, 60.0           # -, cm^2/Vs
temperature = 300.0


def kane_energy(k2_over_m, eg):
    """Energy for the argument k^2/m (nm^-2 per m_e)."""
    return eg / 2 * (np.sqrt(1 + 4 * H0 * k2_over_m / eg) - 1)


def fermi_k(n):
    return (3 * np.pi**2 * n / valleys) ** (1 / 3)


def optical_formula(n):
    ef = kane_energy(fermi_k(n)**2 / mass, gap)
    return mass * (1 + 2 * ef / gap)


kf = fermi_k(density)
ef = kane_energy(kf**2 / mass, gap)
m_opt = optical_formula(density)
stretch = 1 + 2 * ef / gap

# --- Two coupled bands, diagonalized ---
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
alpha = [np.kron(pauli[0], s) for s in pauli]
beta = np.kron(pauli[2], np.eye(2))
coupling = np.sqrt(gap * H0 / mass)             # eV nm


def two_band(k):
    return np.linalg.eigh(gap / 2 * beta + coupling * k * alpha[2])


def diag_energy(k):
    return two_band(k)[0][3] - gap / 2


for k in (0.2, 0.7, kf, 2.0):
    e = diag_energy(k)
    assert abs(e * (1 + e / gap) - H0 * k**2 / mass) < 1e-10
    assert abs(e - kane_energy(k**2 / mass, gap)) < 1e-10
h = 1e-3
slope = (diag_energy(kf + h) - diag_energy(kf - h)) / (2 * h)
curve = (diag_energy(kf + h) + diag_energy(kf - h) - 2 * diag_energy(kf)) / h**2
m_velocity = 2 * H0 * kf / slope
m_curvature = 2 * H0 / curve
assert abs(m_velocity / m_opt - 1) < 1e-5
assert abs(m_curvature / (mass * stretch**3) - 1) < 1e-5


# --- Optical mass from the energy of a displaced Fermi sea ---
def displaced_sea_mass(n, mt, ml):
    """Mean over x, y, z of the inverse mass, then inverted."""
    md = (mt**2 * ml) ** (1 / 3)
    x, w = np.polynomial.legendre.leggauss(32)
    q = (x + 1) / 2 * fermi_k(n)
    phi = np.arange(16) * 2 * np.pi / 16
    Q, C, F = np.meshgrid(q, x, phi, indexing="ij")
    W = (w * q**2)[:, None, None] * w[None, :, None] * np.ones(16)
    W = W / W.sum()
    S = np.sqrt(1 - C**2)
    kx = np.sqrt(mt / md) * Q * S * np.cos(F)
    ky = np.sqrt(mt / md) * Q * S * np.sin(F)
    kz = np.sqrt(ml / md) * Q * C

    def mean_energy(d):
        arg = ((kx + d[0])**2 + (ky + d[1])**2) / mt + (kz + d[2])**2 / ml
        return np.sum(W * kane_energy(arg, gap))

    step = 0.005
    second = [(mean_energy(step * u) + mean_energy(-step * u)
               - 2 * mean_energy(0 * u)) / step**2 for u in np.eye(3)]
    return 2 * H0 / np.mean(second)


table_n = [0.05, 0.1, 0.2, 0.5, 1.0]
sea = {n: displaced_sea_mass(n, mass, mass) for n in table_n}
for n in table_n:
    assert abs(sea[n] / optical_formula(n) - 1) < 1e-4
# Band parameters recovered from two displaced-sea masses
line = (sea[0.5]**2 - sea[0.1]**2) / (fermi_k(0.5)**2 - fermi_k(0.1)**2)
m_found = np.sqrt(sea[0.1]**2 - line * fermi_k(0.1)**2)
gap_found = 4 * m_found * H0 / line
assert abs(m_found / mass - 1) < 2e-3 and abs(gap_found / gap - 1) < 2e-3

# Ellipsoidal valleys with the same density-of-states mass
ratio = 4.0
mt, ml = mass * ratio**(-1 / 3), mass * ratio**(2 / 3)
m_aniso = stretch * 3 / (2 / mt + 1 / ml)
assert abs(displaced_sea_mass(density, mt, ml) / m_aniso - 1) < 1e-4


# --- Finite temperature and several kinds of valley ---
def surface_sums(bands, mu, t):
    """Density and density/mass; band = (valleys, mass, gap, edge)."""
    x, w = np.polynomial.legendre.leggauss(400)
    total, weight = 0.0, 0.0
    for nv, mb, eg, edge in bands:
        top = mu - edge + 35 * KB * t
        if top <= 0:
            continue
        e = (x + 1) / 2 * top
        k3 = (e * (1 + e / eg) * mb / H0) ** 1.5
        peak = 1 / (4 * KB * t * np.cosh((e + edge - mu) / (2 * KB * t))**2)
        part = nv / (3 * np.pi**2) * k3 * peak * w * top / 2
        total += part.sum()
        weight += (part / (mb * (1 + 2 * e / eg))).sum()
    return total, weight


def thermal_mass(bands, t):
    mu = brentq(lambda u: surface_sums(bands, u, t)[0] - density, -0.3, 1.5)
    total, weight = surface_sums(bands, mu, t)
    return total / weight, mu


base = [(valleys, mass, gap, 0.0)]
m_warm, mu_warm = thermal_mass(base, temperature)
assert abs(thermal_mass(base, 50.0)[0] / m_opt - 1) < 1e-3
# Same thermal mass from the curvature of all filled states
x, w = np.polynomial.legendre.leggauss(400)
kk = (x + 1) / 2 * 3.5
ek = kane_energy(kk**2 / mass, gap)
d = 1e-4
up, dn = (kane_energy((kk + s * d)**2 / mass, gap) for s in (1, -1))
laplace = (up + dn - 2 * ek) / d**2 + 2 / kk * (up - dn) / (2 * d)
fill = w * kk**2 / (np.exp((ek - mu_warm) / (KB * temperature)) + 1)
filled_density = valleys / np.pi**2 * fill.sum() * 3.5 / 2
m_filled = 2 * H0 * fill.sum() / (fill * laplace / 3).sum()
assert abs(filled_density / density - 1) < 1e-5
assert abs(m_filled / m_warm - 1) < 1e-4

split = 0.10
m_split, mu_split = thermal_mass([(3, mass, gap, 0.0),
                                  (1, mass, gap, split)], temperature)
heavy = (12, 0.5, np.inf, 0.20)
m_heavy, mu_heavy = thermal_mass(base + [heavy], temperature)
heavy_share = surface_sums([heavy], mu_heavy, temperature)[0] / density


# --- Remote bands: extra term sign*hbar^2 k^2/(2 m_e), edge mass kept ---
def remote_mass(sign):
    m_pair = 1 / (1 / mass - sign)

    def energy(k):
        return kane_energy(k**2 / m_pair, gap) + sign * H0 * k**2
    return 2 * H0 * kf / ((energy(kf + h) - energy(kf - h)) / (2 * h))


m_remote_minus, m_remote_plus = remote_mass(-1), remote_mass(1)

# --- Plasma energy, damping and blocked interband polarization ---
plasma = np.sqrt(2 * H0 * COUL * density / m_opt)
screened = plasma / np.sqrt(eps_background)
screened_parabolic = screened * np.sqrt(m_opt / mass)
tau = mobility * 1e-4 * m_opt * sc.m_e / sc.e
damping = sc.hbar / tau / sc.e
zero = brentq(lambda u: (eps_background
              - plasma**2 / (u**2 + 1j * damping * u)).real, 0.01, 2.0)
assert abs(zero - np.sqrt(screened**2 - damping**2)) < 1e-9
m_apparent = 2 * H0 * COUL * density / (eps_background * zero**2)
threshold = gap + 2 * ef
assert abs(np.ptp(two_band(kf)[0]) - threshold) < 1e-10

x, w = np.polynomial.legendre.leggauss(40)
blocked = 0.0
for k, wk in zip((x + 1) / 2 * kf, w * kf / 2):
    levels, states = two_band(k)
    strength = sum(np.sum(abs(states[:, 2:].conj().T @ a @ states[:, :2])**2)
                   for a in alpha) / 3 * coupling**2
    pair = levels[3] - levels[0]
    expected = 4 * coupling**2 * (1 - (2 * coupling * k / pair)**2 / 3)
    assert abs(strength - expected) < 1e-10
    blocked += (wk * k**2 / (2 * np.pi**2) * strength
                * 2 / (pair * (pair**2 - screened**2)))
blocked *= COUL * valleys
screened_blocked = plasma / np.sqrt(eps_background - blocked)


def change(value, reference=m_opt):
    return 100 * (value / reference - 1)


print(f"gap Eg = {gap:.2f} eV; edge mass m = {mass:.3f} m_e")
print(f"valleys = {valleys}; hole density = {density*1e21:.2e} cm^-3")
print(f"background permittivity = {eps_background:.1f}")
print(f"mobility = {mobility:.1f} cm^2/Vs")
print(f"hbar^2/(2 m_e) = {H0:.6f} eV nm^2")
print(f"Fermi wave number = {kf:.4f} nm^-1")
print(f"hbar^2 kF^2/(2m) (parabolic E_F) = {H0*kf**2/mass:.4f} eV")
print(f"Kane Fermi energy = {ef:.4f} eV")
print(f"factor 1+2E_F/Eg = {stretch:.4f}")
print(f"optical mass, formula = {m_opt:.5f} m_e")
print(f"optical mass, displaced sea = {sea[0.2]:.5f} m_e")
print(f"hbar k/v from diagonalization = {m_velocity:.5f} m_e")
print(f"curvature mass along k at E_F = {m_curvature:.4f} m_e")
for n in table_n:
    print(f"n = {n*1e21:.1e} cm^-3: formula {optical_formula(n):.4f},"
          f" displaced sea {sea[n]:.4f} m_e")
print(f"recovered from two densities: m = {m_found:.4f} m_e,"
      f" Eg = {gap_found:.4f} eV")
print(f"unscreened plasma energy = {plasma:.4f} eV")
print(f"screened plasma energy = {screened:.4f} eV")
print(f"screened plasma wavelength = {sc.h*sc.c/sc.e/screened*1e6:.2f} um")
print(f"screened plasma energy if mass were m = {screened_parabolic:.4f} eV")
print(f"interband threshold Eg+2E_F = {threshold:.4f} eV")
print("Neglected effects (change of optical mass against formula):")
print(f"kT at {temperature:.0f} K = {KB*temperature:.5f} eV;"
      f" E_F/kT = {ef/(KB*temperature):.2f}")
print(f"temperature: mass {m_warm:.4f} m_e, {change(m_warm):+.1f} %;"
      f" mu = {mu_warm:.4f} eV")
print(f"anisotropy ml/mt = {ratio:.1f}: mt = {mt:.4f}, ml = {ml:.4f} m_e")
print(f"anisotropy: mass {m_aniso:.4f} m_e, {change(m_aniso):+.1f} %")
print(f"one valley edge {split:.2f} eV deeper, 300 K:"
      f" mass {m_split:.4f} m_e, {change(m_split):+.1f} %")
print(f"heavy band: {heavy[0]} valleys, {heavy[1]:.2f} m_e,"
      f" edge {heavy[3]:.2f} eV deeper")
print(f"heavy band, 300 K: mass {m_heavy:.4f} m_e, {change(m_heavy):+.1f} %;"
      f" share of holes {100*heavy_share:.1f} %")
print(f"remote term -hbar^2k^2/(2m_e): mass {m_remote_minus:.4f} m_e,"
      f" {change(m_remote_minus):+.1f} %")
print(f"remote term +hbar^2k^2/(2m_e): mass {m_remote_plus:.4f} m_e,"
      f" {change(m_remote_plus):+.1f} %")
print(f"scattering time = {tau*1e15:.2f} fs; hbar/tau = {damping:.4f} eV")
print(f"zero of Re(eps) with damping = {zero:.4f} eV")
print(f"mass read from that zero if damping is ignored = {m_apparent:.4f} m_e,"
      f" {change(m_apparent):+.1f} %")
print(f"permittivity lost by blocked interband transitions = {blocked:.3f}")
print(f"screened plasma energy with that loss = {screened_blocked:.4f} eV,"
      f" {change(screened_blocked, screened):+.1f} %")
print("verified")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 196, in <module>
    assert abs(strength - expected) < 1e-10
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The reference formula for the interband transition strength carried a prefactor 4, but the direction-averaged sum over two initial and two final spin states gives 2P²[1−(Pk/ε)²/3], where P is the band coupling and ε is half the pair energy. The prefactor is now 2; the strength computed from the eigenvectors, which is what enters the permittivity estimate, was right and is unchanged. A second test is added, which fixes the same factor independently: the strength divided by the pair energy must equal the direction-averaged band curvature found by finite differences. No existing tolerance is changed and no test is removed.

Diff:

```diff
@@ -190,9 +190,16 @@
 for k, wk in zip((x + 1) / 2 * kf, w * kf / 2):
     levels, states = two_band(k)
+    # Summed over two initial and two final spin states, mean over x, y, z
     strength = sum(np.sum(abs(states[:, 2:].conj().T @ a @ states[:, :2])**2)
                    for a in alpha) / 3 * coupling**2
     pair = levels[3] - levels[0]
-    expected = 4 * coupling**2 * (1 - (2 * coupling * k / pair)**2 / 3)
+    expected = 2 * coupling**2 * (1 - (2 * coupling * k / pair)**2 / 3)
     assert abs(strength - expected) < 1e-10
+    # Level repulsion by the same transitions produces the band curvature
+    e_up, e_mid, e_dn = (kane_energy((k + s * h)**2 / mass, gap)
+                         for s in (1, 0, -1))
+    mean_curve = ((e_up + e_dn - 2 * e_mid) / h**2
+                  + (e_up - e_dn) / (h * k)) / 3
+    assert abs(strength / pair / mean_curve - 1) < 1e-5
     blocked += (wk * k**2 / (2 * np.pi**2) * strength
                 * 2 / (pair * (pair**2 - screened**2)))
```

After the repair:

```
gap Eg = 0.60 eV; edge mass m = 0.150 m_e
valleys = 4; hole density = 2.00e+20 cm^-3
background permittivity = 35.0
mobility = 60.0 cm^2/Vs
hbar^2/(2 m_e) = 0.038100 eV nm^2
Fermi wave number = 1.1397 nm^-1
hbar^2 kF^2/(2m) (parabolic E_F) = 0.3299 eV
Kane Fermi energy = 0.2366 eV
factor 1+2E_F/Eg = 1.7887
optical mass, formula = 0.26831 m_e
optical mass, displaced sea = 0.26831 m_e
hbar k/v from diagonalization = 0.26831 m_e
curvature mass along k at E_F = 0.8585 m_e
n = 5.0e+19 cm^-3: formula 0.2053, displaced sea 0.2053 m_e
n = 1.0e+20 cm^-3: formula 0.2317, displaced sea 0.2317 m_e
n = 2.0e+20 cm^-3: formula 0.2683, displaced sea 0.2683 m_e
n = 5.0e+20 cm^-3: formula 0.3371, displaced sea 0.3371 m_e
n = 1.0e+21 cm^-3: formula 0.4089, displaced sea 0.4089 m_e
recovered from two densities: m = 0.1500 m_e, Eg = 0.6000 eV
unscreened plasma energy = 1.0138 eV
screened plasma energy = 0.1714 eV
screened plasma wavelength = 7.24 um
screened plasma energy if mass were m = 0.2292 eV
interband threshold Eg+2E_F = 1.0732 eV
Neglected effects (change of optical mass against formula):
kT at 300 K = 0.02585 eV; E_F/kT = 9.15
temperature: mass 0.2727 m_e, +1.6 %; mu = 0.2316 eV
anisotropy ml/mt = 4.0: mt = 0.0945, ml = 0.3780 m_e
anisotropy: mass 0.2254 m_e, -16.0 %
one valley edge 0.10 eV deeper, 300 K: mass 0.2761 m_e, +2.9 %
heavy band: 12 valleys, 0.50 m_e, edge 0.20 eV deeper
heavy band, 300 K: mass 0.2974 m_e, +10.8 %; share of holes 30.0 %
remote term -hbar^2k^2/(2m_e): mass 0.3246 m_e, +21.0 %
remote term +hbar^2k^2/(2m_e): mass 0.2301 m_e, -14.2 %
scattering time = 9.15 fs; hbar/tau = 0.0719 eV
zero of Re(eps) with damping = 0.1555 eV
mass read from that zero if damping is ignored = 0.3257 m_e, +21.4 %
permittivity lost by blocked interband transitions = 1.479
screened plasma energy with that loss = 0.1751 eV, +2.2 %
verified
```
